# The Screening Length on a Coarse Three-Point Poisson Mesh: verification in Python

```python
"""Screening length of the three-point linearized Poisson equation.

Result under test: for phi'' = phi/L^2 on a uniform mesh of spacing h,
the nodal potential decays with length lam = h / (2 asinh(h/(2L))).
At h = L this exceeds the Debye length L by about four percent.
Symbols: s = h/L, r = ratio of neighbouring nodal values,
u = potential divided by its surface value on the linear meshes,
and by the thermal voltage kT/q in the nonlinear and wall parts.
The body is p-type with acceptor density N and relative permittivity 12.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e


def solve_chain(diagonal, rhs):
    """Solve diagonal[j]*u[j] - u[j-1] - u[j+1] = rhs[j]."""
    bands = -np.ones((3, len(diagonal)))
    bands[1] = diagonal
    return solve_banded((1, 1), bands, rhs)


def linear_mesh(s, cells):
    """Nodal values with u=1 at the surface and u=0 at the far end."""
    rhs = np.zeros(cells - 1)
    rhs[0] = 1.0
    inner = solve_chain(np.full(cells - 1, 2 + s**2), rhs)
    return np.concatenate(([1.0], inner, [0.0]))


def length_ratio(s):
    """Derived mesh screening length divided by the Debye length."""
    return s / (2 * np.arcsinh(s / 2))


# Inputs of the example
eps_r, N, T, phi_s = 12.0, 1e23, 300.0, 1e-3
mass, acceptor_level, breakdown_field = 0.5, 0.045, 3e7
eps = eps_r * const.epsilon_0
Vt = kB * T / q
L = np.sqrt(eps * Vt / (q * N))

# Debye length from numerical differentiation of the Boltzmann charge
step = 1e-5


def charge(phi):
    return q * N * np.expm1(-phi / Vt)


slope = (charge(step) - charge(-step)) / (2 * step)
assert abs(np.sqrt(-eps / slope) / L - 1) < 1e-6

# Decay length and surface charge measured on solved meshes
spacings = [2.0, 1.0, 0.5, 0.25]
measured, charge_factor = [], []
for s in spacings:
    u = linear_mesh(s, int(round(40 / s)))
    measured.append(3 * s / np.log(u[1] / u[4]))
    charge_factor.append(s * (0.5 * u[0] + u[1:].sum()))
    assert abs(measured[-1] - length_ratio(s)) < 1e-9
    assert abs(charge_factor[-1] - np.sqrt(1 + s**2 / 4)) < 1e-9
assert all(value > 1 for value in measured)
assert 0.035 < measured[1] - 1 < 0.045

# Finite slab: solved mesh against the hyperbolic-sine solution
for s, cells in [(1.0, 4), (0.7, 9)]:
    theta = 2 * np.arcsinh(s / 2)
    j = np.arange(cells + 1)
    formula = np.sinh((cells - j) * theta) / np.sinh(cells * theta)
    assert np.allclose(linear_mesh(s, cells), formula, atol=1e-12)

# Ratio at h = L, and the small-spacing series
u = linear_mesh(1.0, 40)
r = u[1] / u[0]
assert abs(r - (3 - np.sqrt(5)) / 2) < 1e-12
x = sp.symbols("x", positive=True)
series = sp.series(x / (2 * sp.asinh(x / 2)), x, 0, 6).removeO()
expected = 1 + x**2 / 24 - sp.Rational(17, 5760) * x**4
assert sp.simplify(series - expected) == 0
s_one_percent = brentq(lambda s: length_ratio(s) - 1.01, 0.01, 2)

# Nonlinear depletion: Newton solution at h = L, tail decay length
u_surface = 20.0
v = np.zeros(59)
for _ in range(150):
    rhs = v * np.exp(-v) + np.expm1(-v)
    rhs[0] += u_surface
    new = solve_chain(2 + np.exp(-v), rhs)
    change = np.max(np.abs(new - v))
    v = new
assert change < 1e-10
k = np.where(v < 1e-6)[0][0]
tail_ratio = 1 / np.log(v[k] / v[k + 1])
assert abs(tail_ratio - length_ratio(1.0)) < 1e-5

# Nonlinearity at the example's surface potential (continuum)
us = phi_s / Vt


def reached(position, y):
    return y[0] - us


reached.terminal = True
path = solve_ivp(lambda position, y: [y[1], -np.expm1(-y[0])],
                 (0, -30), [1e-6, -1e-6], events=reached,
                 rtol=1e-10, atol=1e-14)
local_ratio = us / abs(path.y_events[0][0][1])
energy_slope = np.sqrt(2 * (np.exp(-us) + us - 1))
assert abs(local_ratio * energy_slope / us - 1) < 1e-5

# Fermi statistics for a single parabolic band
Nv = 2 * (mass * m0 * kB * T / (2 * np.pi * hbar**2))**1.5


def fermi_density(eta):
    value = quad(lambda t: t**2 / (1 + np.exp(t**2 - eta)), 0, 8,
                 epsabs=1e-13, epsrel=1e-11)[0]
    return Nv * 4 / np.sqrt(np.pi) * value


eta = brentq(lambda e: fermi_density(e) / N - 1, -10, 0)
response = (fermi_density(eta + 1e-3) - fermi_density(eta - 1e-3)) / 2e-3
fermi_ratio = np.sqrt(N / response)
assert abs(fermi_ratio - (1 + N / Nv / (4 * np.sqrt(2)))) < 1e-4

# Incomplete ionization, acceptor degeneracy four, static response
binding = 4 * np.exp(acceptor_level / Vt) / Nv


def ionized(p):
    return N / (1 + binding * p)


p0 = brentq(lambda p: (p - ionized(p)) / N, 0, N)
fraction = p0 / N


def net_density(phi):
    p = p0 * np.exp(-phi / Vt)
    return p - ionized(p)


screening = -Vt * (net_density(step) - net_density(-step)) / (2 * step)
assert abs(screening / N - fraction * (2 - fraction)) < 1e-6
ionization_ratio = np.sqrt(N / screening)

# Quantum exclusion at a hard wall: missing width from box-state sum


def missing_width(mass_ratio):
    wavelength = np.sqrt(2 * np.pi * hbar**2 / (mass_ratio * m0 * kB * T))
    return wavelength / 4


box = 80e-9
for mass_ratio in (0.2, 0.5, 0.9):
    n = np.arange(1, 2000)
    energy = (hbar * np.pi * n / box)**2 / (2 * mass_ratio * m0)
    states = np.exp(-energy / (kB * T)).sum()
    effective_width = states * 4 * missing_width(mass_ratio)
    assert abs((box - effective_width) / (2 * missing_width(mass_ratio))
               - 1) < 1e-8

# Potential created by that exclusion, with zero field at the wall
fine = 0.01
depth = np.arange(2000) * fine
thermal = hbar / np.sqrt(mass * m0 * kB * T) / L
missing = np.exp(-2 * (depth / thermal)**2)
diagonal = 2 + fine**2 * (1 - missing)
rhs = -fine**2 * missing
diagonal[0] /= 2
rhs[0] /= 2
wall = solve_chain(diagonal, rhs)
wall_tail = 3 / np.log(wall[500] / wall[800])
assert abs(wall_tail - 1) < 1e-4
sheet_estimate = -missing_width(mass) / L
assert abs(wall[0] / sheet_estimate - 1) < 0.15  # leading-order estimate

# Operation at higher temperature on the unchanged mesh
T_hot = 400.0
L_hot = np.sqrt(eps * kB * T_hot / (q**2 * N))
hot_ratio = length_ratio(L / L_hot)

print(f"relative permittivity: {eps_r:.0f}")
print(f"acceptor density: {N * 1e-6:.1e} cm^-3")
print(f"temperature: {T:.0f} K")
print(f"thermal voltage: {Vt * 1e3:.3f} mV")
print(f"surface potential: {phi_s * 1e3:.1f} mV")
print(f"Debye length L: {L * 1e9:.3f} nm")
print(f"mesh screening length at h=L: {measured[1] * L * 1e9:.3f} nm")
print(f"mesh ratio r at h=L: {r:.6f}")
print(f"continuum ratio exp(-1): {np.exp(-1):.6f}")
print(f"theta at h=L: {-np.log(r):.6f}")
for s, value, factor in zip(spacings, measured, charge_factor):
    print(f"h/L={s:.2f}: lam/L={value:.5f}, charge factor={factor:.5f}")
print(f"series to s^2 at s=1: {1 + 1 / 24:.5f}")
print(f"series to s^4 at s=1: {float(series.subs(x, 1)):.5f}")
print(f"h/L for 1% length error: {s_one_percent:.4f}")
print(f"h for 1% length error: {s_one_percent * L * 1e9:.2f} nm")
for j in range(6):
    print(f"node {j}: mesh {phi_s * u[j] * 1e3:.5f} mV, "
          f"continuum {phi_s * np.exp(-j) * 1e3:.5f} mV")
print(f"mesh/continuum potential at 5L: {u[5] * np.exp(5):.4f}")
print(f"continuum surface field: {phi_s / L * 1e-5:.4f} kV/cm")
print(f"mesh field with half cell: "
      f"{charge_factor[1] * phi_s / L * 1e-5:.4f} kV/cm")
print(f"first-difference field: {(1 - r) * phi_s / L * 1e-5:.4f} kV/cm")
print(f"rough breakdown field (input): {breakdown_field * 1e-5:.0f} kV/cm")
print(f"depleted surface potential: {u_surface * Vt:.3f} V")
print(f"depletion tail lam/L at h=L: {tail_ratio:.5f}")
print(f"nonlinear local length/L at surface: {local_ratio:.5f}")
print(f"hole mass (input): {mass:.1f} m0")
print(f"band density of states: {Nv * 1e-6:.3e} cm^-3")
print(f"Fermi-statistics length/L: {fermi_ratio:.5f}")
print(f"acceptor level (input): {acceptor_level * 1e3:.0f} meV")
print(f"ionized acceptor fraction: {fraction:.4f}")
print(f"incomplete-ionization length/L: {ionization_ratio:.5f}")
print(f"Debye length at {T_hot:.0f} K: {L_hot * 1e9:.3f} nm")
print(f"lam/L at {T_hot:.0f} K, same mesh: {hot_ratio:.5f}")
for mass_ratio in (0.2, 0.5, 0.9):
    print(f"wall missing width, mass {mass_ratio:.1f} m0: "
          f"{missing_width(mass_ratio) * 1e9:.3f} nm")
print(f"wall-induced surface potential: {wall[0] * Vt * 1e3:.3f} mV")
print(f"its sheet estimate: {sheet_estimate * Vt * 1e3:.3f} mV")
print(f"wall-induced tail length/L: {wall_tail:.5f}")
print(f"mean dopant spacing N^(-1/3): {N**(-1 / 3) * 1e9:.2f} nm")
print(f"dopants in Debye sphere: {4 * np.pi / 3 * L**3 * N:.3f}")
print("tests ok")
```

Running it gives:

```
relative permittivity: 12
acceptor density: 1.0e+17 cm^-3
temperature: 300 K
thermal voltage: 25.852 mV
surface potential: 1.0 mV
Debye length L: 13.094 nm
mesh screening length at h=L: 13.605 nm
mesh ratio r at h=L: 0.381966
continuum ratio exp(-1): 0.367879
theta at h=L: 0.962424
h/L=2.00: lam/L=1.13459, charge factor=1.41421
h/L=1.00: lam/L=1.03904, charge factor=1.11803
h/L=0.50: lam/L=1.01024, charge factor=1.03078
h/L=0.25: lam/L=1.00259, charge factor=1.00778
series to s^2 at s=1: 1.04167
series to s^4 at s=1: 1.03872
h/L for 1% length error: 0.4941
h for 1% length error: 6.47 nm
node 0: mesh 1.00000 mV, continuum 1.00000 mV
node 1: mesh 0.38197 mV, continuum 0.36788 mV
node 2: mesh 0.14590 mV, continuum 0.13534 mV
node 3: mesh 0.05573 mV, continuum 0.04979 mV
node 4: mesh 0.02129 mV, continuum 0.01832 mV
node 5: mesh 0.00813 mV, continuum 0.00674 mV
mesh/continuum potential at 5L: 1.2067
continuum surface field: 0.7637 kV/cm
mesh field with half cell: 0.8539 kV/cm
first-difference field: 0.4720 kV/cm
rough breakdown field (input): 300 kV/cm
depleted surface potential: 0.517 V
depletion tail lam/L at h=L: 1.03904
nonlinear local length/L at surface: 1.00645
hole mass (input): 0.5 m0
band density of states: 8.872e+18 cm^-3
Fermi-statistics length/L: 1.00199
acceptor level (input): 45 meV
ionized acceptor fraction: 0.8250
incomplete-ionization length/L: 1.01567
Debye length at 400 K: 15.119 nm
lam/L at 400 K, same mesh: 1.02973
wall missing width, mass 0.2 m0: 2.406 nm
wall missing width, mass 0.5 m0: 1.522 nm
wall missing width, mass 0.9 m0: 1.134 nm
wall-induced surface potential: -3.123 mV
its sheet estimate: -3.004 mV
wall-induced tail length/L: 1.00000
mean dopant spacing N^(-1/3): 21.54 nm
dopants in Debye sphere: 0.940
tests ok
```
